# Why ten-percent indentation depth does not guarantee a substrate-free film modulus: test program

```python
"""
Result under test: a bonded elastic film of thickness t on a substrate has
contact stiffness S = 2 a E*_film F(a/t), where a is the contact radius and
E* = E/(1-nu^2). F - 1 is linear in a/t at small a/t, so a depth of ten
percent of t does not guarantee a substrate-free modulus.

Symbols: E Young modulus (GPa), nu Poisson ratio, G shear modulus,
q = wave number times t, C(q) = surface compliance of the layered body divided
by that of a half-space of film material, h = total depth, h_c = contact depth.
Lengths in nm; GPa*nm = N/m; GPa*nm^2 = nN.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm, schur
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def gauss(n, upper):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * upper * (x + 1), 0.5 * upper * w


def shear(mat):
    return mat[0] / (2 * (1 + mat[1]))


def plane(mat):
    return mat[0] / (1 - mat[1] ** 2)


def compliance_formula(q, film, sub):
    """Closed form of C(q) from the two interface reflection coefficients."""
    n = shear(sub) / shear(film)
    kf, ks = 3 - 4 * film[1], 3 - 4 * sub[1]
    r1 = (ks - n * kf) / (ks + n)
    r2 = (1 - n) / (1 + n * kf)
    e2 = np.exp(-2 * q)
    top = 1 + 4 * r2 * q * e2 - r1 * r2 * e2 ** 2
    return top / (1 - (r1 + r2 + 4 * r2 * q ** 2) * e2 + r1 * r2 * e2 ** 2)


def state_matrix(mat, g_ref):
    """Elasticity equations for (k u, k w, shear/g_ref, normal/g_ref)."""
    g = shear(mat) / g_ref
    lam = 2 * g * mat[1] / (1 - 2 * mat[1])
    m = lam + 2 * g
    return np.array([[0, 1, 1 / g, 0],
                     [-lam / m, 0, 0, 1 / m],
                     [m - lam ** 2 / m, 0, 0, lam / m],
                     [0, 0, -1, 0]], dtype=float)


def compliance_numeric(q, layers, sub):
    """C(q) by propagation; layers = [(material, thickness/t), ...] from top."""
    g_ref = shear(layers[0][0])
    _, z, count = schur(state_matrix(sub, g_ref), output="real", sort="lhp")
    assert count == 2
    basis = z[:, :2]
    for mat, thick in reversed(layers):
        basis = expm(-state_matrix(mat, g_ref) * q * thick) @ basis
        basis, _ = np.linalg.qr(basis)
    coef = np.linalg.solve(basis[2:], np.array([0.0, -1.0]))
    return (basis[1] @ coef) / (1 - layers[0][0][1])


Q, WQ = gauss(160, 20.0)
X, WX = gauss(24, 1.0)


def contact_solve(ratio, deficit, rhs, q=Q, wq=WQ):
    """Integral equation on 0<x<1; returns mean of g and its edge value."""
    cosines = np.cos(ratio * np.outer(X, q))
    weighted = wq * deficit
    kernel = (cosines * weighted) @ cosines.T
    factor = 2 * ratio / np.pi
    g = np.linalg.solve(np.eye(len(X)) - factor * kernel * WX, rhs(X))
    edge_kernel = (np.cos(ratio * q) * weighted) @ cosines.T
    edge = rhs(1.0) + factor * edge_kernel @ (WX * g)
    return WX @ g, edge


def one(x):
    return np.ones_like(x)


def linear(x):
    return x


def stiffness_factor(ratio, film, sub):
    deficit = 1 - compliance_formula(Q, film, sub)
    return contact_solve(ratio, deficit, one)[0]


def elastic_cone(ratio, film, sub, tan_angle):
    """Elastic cone: depth/t and load/t^2 at contact radius ratio*t."""
    deficit = 1 - compliance_formula(Q, film, sub)
    m1, e1 = contact_solve(ratio, deficit, one)
    m2, e2 = contact_solve(ratio, deficit, linear)
    slope = 0.5 * np.pi * ratio / tan_angle
    depth = slope * e2 / e1          # no pressure singularity at the edge
    return depth, 2 * plane(film) * ratio * (depth * m1 - slope * m2)


def graded(first, length, growth):
    n = int(np.ceil(np.log(1 + length * (growth - 1) / first) / np.log(growth)))
    widths = first * growth ** np.arange(n)
    return widths * length / widths.sum()


def finite_element_load(ratio, film, sub):
    """Load for unit punch displacement at a = 1, by axisymmetric elements."""
    growth, first, far, t = 1.12, 0.01, 300.0, 1 / ratio
    wr = np.r_[graded(first, 1.0, growth)[::-1], graded(first, far, growth)]
    z_film = graded(first, t, growth)
    wz = np.r_[z_film, graded(z_film[-1], far, growth)]
    r = np.r_[0, np.cumsum(wr)]
    nr, nz = len(wr), len(wz)
    i, j = [v.ravel() for v in np.meshgrid(range(nr), range(nz), indexing="ij")]
    node = np.stack([i * (nz + 1) + j, (i + 1) * (nz + 1) + j,
                     (i + 1) * (nz + 1) + j + 1, i * (nz + 1) + j + 1], axis=1)
    dof = np.stack([2 * node, 2 * node + 1], axis=2).reshape(len(i), 8)
    elastic = []
    for mat in (film, sub):
        g = shear(mat)
        lam = 2 * g * mat[1] / (1 - 2 * mat[1])
        d = np.diag([2 * g, 2 * g, 2 * g, g])
        d[:3, :3] += lam
        elastic.append(d)
    dmat = np.array(elastic)[(j >= len(z_film)).astype(int)]
    hr, hz = wr[i], wz[j]
    ke = np.zeros((len(i), 8, 8))
    sr, sz = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    for x in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for y in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            shape = (1 + sr * x) * (1 + sz * y) / 4
            dr = (sr * (1 + sz * y) / 4)[None] * (2 / hr)[:, None]
            dz = (sz * (1 + sr * x) / 4)[None] * (2 / hz)[:, None]
            radius = r[i] + 0.5 * hr * (1 + x)
            b = np.zeros((len(i), 4, 8))
            b[:, 0, 0::2] = dr
            b[:, 1, 1::2] = dz
            b[:, 2, 0::2] = shape[None] / radius[:, None]
            b[:, 3, 0::2] = dz
            b[:, 3, 1::2] = dr
            weight = 2 * np.pi * radius * hr * hz / 4
            ke += weight[:, None, None] * (b.transpose(0, 2, 1) @ (dmat @ b))
    size = 2 * (nr + 1) * (nz + 1)
    rows, cols = np.repeat(dof, 8, axis=1), np.tile(dof, (1, 8))
    stiff = coo_matrix((ke.ravel(), (rows.ravel(), cols.ravel())),
                       shape=(size, size)).tocsr()
    ids = np.arange((nr + 1) * (nz + 1)).reshape(nr + 1, nz + 1)
    punch = 2 * ids[r <= 1 + 1e-9, 0] + 1
    outer = np.r_[ids[-1, :], ids[:, -1]]
    fixed = np.unique(np.r_[2 * ids[0], 2 * outer, 2 * outer + 1, punch])
    free = np.setdiff1d(np.arange(size), fixed)
    u = np.zeros(size)
    u[punch] = 1.0
    u[free] = spsolve(stiff[free][:, free].tocsc(), -(stiff @ u)[free])
    return (stiff @ u)[punch].sum()


# Rough typical values for a porous organosilicate film on silicon.
film, silicon, diamond = (5.0, 0.25), (160.0, 0.22), (1140.0, 0.07)
dense = (72.0, 0.17)
t, hardness, angle, sink = 500.0, 0.6, 70.3, 0.75
tan_angle = np.tan(np.radians(angle))
estar = plane(film)


def F(ratio):
    return stiffness_factor(ratio, film, silicon)


def depth_ratio(ratio):
    """Total depth/t for an elastic-plastic contact of radius ratio*t.

    The variable recovery is the sink-in (h - h_c)/t at the contact edge under
    load, not the elastic recovery on unloading.
    """
    recovery = sink * np.pi * hardness * ratio / (2 * estar * F(ratio))
    return ratio / tan_angle + recovery


# Surface compliance: closed form against the differential equations.
kernel_error = 0.0
for sub in (silicon, (1.0, 0.35)):
    for q in (0.05, 0.3, 1.0, 2.5, 6.0):
        numeric = compliance_numeric(q, [(film, 0.4), (film, 0.6)], sub)
        formula = compliance_formula(q, film, sub)
        kernel_error = max(kernel_error, abs(numeric / formula - 1))
assert kernel_error < 1e-7

# Small-contact law: remainder must fall as the third power of a/t.
c_slope = 2 / np.pi * (WQ @ (1 - compliance_formula(Q, film, silicon)))
remainders = [F(x) - 1 / (1 - c_slope * x) for x in (0.02, 0.01)]
remainder_ratio = remainders[0] / remainders[1]
assert 7.5 < remainder_ratio < 8.5
assert c_slope > 0

# Worked contact at ten percent of the film thickness.
ratio = brentq(lambda x: depth_ratio(x) - 0.1, 0.01, 0.5)
a, factor = ratio * t, F(ratio)
h_c = a / tan_angle
load = hardness * np.pi * a ** 2 / 1000
stiffness = 2 * a * estar * factor
assert factor > 1.05

# Full contact problem against finite elements.
load_layered = finite_element_load(ratio, film, silicon)
load_uniform = finite_element_load(ratio, film, film)
factor_fe = load_layered / load_uniform
uniform_error = load_uniform / (2 * estar) - 1
assert abs(uniform_error) < 0.02      # mesh at singular edge and finite domain
assert abs(factor_fe / factor - 1) < 0.01

# Cone: slope of load against depth equals punch stiffness at equal radius.
step = 1e-4
d_lo, p_lo = elastic_cone(ratio - step, film, silicon, tan_angle)
d_hi, p_hi = elastic_cone(ratio + step, film, silicon, tan_angle)
cone_ratio = (p_hi - p_lo) / (d_hi - d_lo) / (2 * estar * ratio * factor)
assert abs(cone_ratio - 1) < 1e-5

# Half-space displacement at interface depth: formula against point loads.
nu = film[1]
field = 2 / np.pi * (np.arctan(ratio)
                     + ratio / (1 + ratio ** 2) / (2 * (1 - nu)))


def point_load_term(phi):
    distance = np.sqrt(1 + (ratio * np.sin(phi)) ** 2)
    return np.sin(phi) * (1 / distance ** 3 + 2 * (1 - nu) / distance)


field_sum = ratio / (np.pi * (1 - nu)) * quad(point_load_term, 0, np.pi / 2)[0]
assert abs(field / field_sum - 1) < 1e-8

# Limits of sink-in, safe depth, extrapolation and modulus mismatch.
ratio_cone = brentq(lambda x: elastic_cone(x, film, silicon, tan_angle)[0] - 0.1,
                    0.01, 0.5)
ratio_full = 0.1 * tan_angle
ratio_safe = brentq(lambda x: F(x) - 1.05, 0.001, 0.5)
safe_depth = depth_ratio(ratio_safe)
assert safe_depth < 0.1
fit_x = np.linspace(0.4 * ratio, ratio, 7)
intercept = np.polyfit(fit_x, [film[0] * F(x) for x in fit_x], 1)[1]
assert abs(intercept / film[0] - 1) < 0.25 * (factor - 1)
factor_dense = stiffness_factor(ratio, dense, silicon)
factor_rigid = stiffness_factor(ratio, film, (1e7, 0.22))
factor_hard = stiffness_factor(ratio, (400.0, 0.25), silicon)
assert 1 < factor_dense < factor < factor_rigid
assert factor_hard < 1

# Sizes of neglected effects.
tip_radius = 50.0
blunt = tip_radius * (1 / np.sin(np.radians(angle)) - 1)
factor_blunt = F((h_c + blunt) * tan_angle / t)
factor_thin = F(a / (t - h_c))
factor_si = [stiffness_factor(ratio, film, (e, 0.22)) for e in (130.0, 188.0)]
factor_nu = [stiffness_factor(ratio, (film[0], v), silicon) for v in (0.15, 0.35)]
diamond_share = estar * factor / plane(diamond)
compaction = (np.pi * a ** 2 * h_c / 3) / (2 * np.pi * a ** 3 / 3)
compact_film = (film[0] / (1 - compaction) ** 3, film[1])
q2, w2 = gauss(220, 15 / ratio)
stack = [(compact_film, ratio), (film, 1 - ratio)]
deficit2 = np.array([1 - compliance_numeric(q, stack, silicon) for q in q2])
mean2, _ = contact_solve(ratio, deficit2, one, q2, w2)
compact_gain = plane(compact_film) * mean2 / (estar * factor)
assert 1 < compact_gain < compact_film[0] / film[0]

print("INPUTS (rough typical values)")
print(f"film: E = {film[0]:.1f} GPa, nu = {film[1]:.2f}, H = {hardness:.2f} GPa")
print(f"film thickness = {t:.0f} nm, total depth = {0.1*t:.0f} nm")
print(f"silicon: E = {silicon[0]:.0f} GPa, nu = {silicon[1]:.2f}")
print(f"cone half-angle = {angle:.1f} deg, tangent = {tan_angle:.3f}")
print(f"sink-in coefficient = {sink:.2f}")
print(f"film plane-strain modulus E* = {estar:.3f} GPa")
print("CONTACT AT h/t = 0.1")
print(f"contact depth = {h_c:.2f} nm, contact radius = {a:.1f} nm")
print(f"a/t = {ratio:.4f}")
print(f"load = {load:.2f} uN, contact stiffness = {stiffness:.1f} N/m")
print(f"half-space displacement left at depth t = {100*field:.1f} %")
print(f"linear coefficient c = {c_slope:.4f}")
print(f"short formula 1/(1-c a/t) = {1/(1-c_slope*ratio):.4f}")
print(f"full factor F = {factor:.4f}")
print(f"film modulus reported with true contact radius = {film[0]*factor:.3f} GPa")
print(f"modulus error with true contact radius = {100*(factor-1):.1f} %")
print("OTHER CONTACT ASSUMPTIONS AT h/t = 0.1 (ERRORS WITH TRUE CONTACT RADIUS)")
print(f"elastic cone: a/t = {ratio_cone:.4f}, error = {100*(F(ratio_cone)-1):.1f} %")
print(f"no sink-in: a/t = {ratio_full:.4f}, error = {100*(F(ratio_full)-1):.1f} %")
print("DEPTH LIMIT AND EXTRAPOLATION (WITH TRUE CONTACT RADIUS)")
print(f"5 % error: a/t = {ratio_safe:.4f}, h/t = {100*safe_depth:.2f} %")
print(f"5 % error: total depth = {safe_depth*t:.1f} nm")
print(f"fit range in a/t = {fit_x[0]:.4f} to {fit_x[-1]:.4f}")
print(f"linear-fit intercept = {intercept:.3f} GPa")
print("MISMATCH AT THE SAME a/t")
print(f"dense film, E = {dense[0]:.0f} GPa, nu = {dense[1]:.2f}: F = {factor_dense:.4f}")
print(f"porous film on nearly rigid substrate: F = {factor_rigid:.4f}")
print(f"film with E = 400 GPa, nu = 0.25: F = {factor_hard:.4f}")
print("INDEPENDENT CHECKS")
print(f"largest relative kernel difference = {kernel_error:.1e}")
print(f"finite-element F = {factor_fe:.4f}")
print(f"finite-element uniform-body error = {100*uniform_error:.2f} %")
print(f"cone slope / punch stiffness = {cone_ratio:.7f}")
print(f"remainder ratio on halving a/t = {remainder_ratio:.3f}")
print("NEGLECTED EFFECTS")
print(f"diamond/contact compliance ratio = {100*diamond_share:.2f} %")
print(f"silicon E 130 to 188 GPa: F = {factor_si[0]:.4f} to {factor_si[1]:.4f}")
print(f"film nu 0.15 and 0.35: F = {factor_nu[0]:.4f} and {factor_nu[1]:.4f}")
print(f"tip radius {tip_radius:.0f} nm: missing tip = {blunt:.2f} nm, F = {factor_blunt:.4f}")
print(f"thickness reduced by contact depth: F = {factor_thin:.4f}")
print(f"compaction volume strain = {100*compaction:.1f} %")
print(f"compacted modulus (cube law) = {compact_film[0]:.2f} GPa")
print(f"compaction stiffness gain, upper bound = {100*(compact_gain-1):.1f} %")
print("done: every assertion held")
```

It prints:

```
INPUTS (rough typical values)
film: E = 5.0 GPa, nu = 0.25, H = 0.60 GPa
film thickness = 500 nm, total depth = 50 nm
silicon: E = 160 GPa, nu = 0.22
cone half-angle = 70.3 deg, tangent = 2.793
sink-in coefficient = 0.75
film plane-strain modulus E* = 5.333 GPa
CONTACT AT h/t = 0.1
contact depth = 38.24 nm, contact radius = 106.8 nm
a/t = 0.2136
load = 21.51 uN, contact stiffness = 1372.1 N/m
half-space displacement left at depth t = 22.1 %
linear coefficient c = 0.8149
short formula 1/(1-c a/t) = 1.2108
full factor F = 1.2043
film modulus reported with true contact radius = 6.021 GPa
modulus error with true contact radius = 20.4 %
OTHER CONTACT ASSUMPTIONS AT h/t = 0.1 (ERRORS WITH TRUE CONTACT RADIUS)
elastic cone: a/t = 0.1924, error = 18.1 %
no sink-in: a/t = 0.2793, error = 27.9 %
DEPTH LIMIT AND EXTRAPOLATION (WITH TRUE CONTACT RADIUS)
5 % error: a/t = 0.0586, h/t = 2.84 %
5 % error: total depth = 14.2 nm
fit range in a/t = 0.0855 to 0.2136
linear-fit intercept = 4.933 GPa
MISMATCH AT THE SAME a/t
dense film, E = 72 GPa, nu = 0.17: F = 1.0931
porous film on nearly rigid substrate: F = 1.2138
film with E = 400 GPa, nu = 0.25: F = 0.8293
INDEPENDENT CHECKS
largest relative kernel difference = 4.2e-15
finite-element F = 1.2013
finite-element uniform-body error = 0.68 %
cone slope / punch stiffness = 1.0000000
remainder ratio on halving a/t = 8.131
NEGLECTED EFFECTS
diamond/contact compliance ratio = 0.56 %
silicon E 130 to 188 GPa: F = 1.2021 to 1.2057
film nu 0.15 and 0.35: F = 1.1922 and 1.2247
tip radius 50 nm: missing tip = 3.11 nm, F = 1.2234
thickness reduced by contact depth: F = 1.2238
compaction volume strain = 17.9 %
compacted modulus (cube law) = 9.04 GPa
compaction stiffness gain, upper bound = 34.4 %
done: every assertion held
```
